LONG-CHANNEL UNDOPED DOUBLE-GATE MOSFET: STRONG-INVERSION CURRENT AND EXTRAPOLATED THRESHOLD

PROBLEM

An undoped silicon film of thickness t lies between two identical oxides of thickness tox, each covered by an n+ polysilicon gate. Both gates are at the voltage Vg, the source is at zero and the drain is at Vd > 0.

(a) Find the potential across the film and the equation that fixes it.
(b) Derive the drain current in strong inversion and identify the extrapolated threshold Vt.
(c) Show how Vt depends on the film thickness.
(d) Evaluate the results for a film of 10 nm with oxides of 2 nm at 300 K, with Vg = 1 V, Vd = 0.1 V and W/L = 10.

PREMISES AND CONVENTIONS

P1. The coordinate x runs across the film, with x = 0 at its centre and the oxide interfaces at x = ±t/2. The coordinate z runs along the channel from the source (z = 0) to the drain (z = L). W is the device width.

P2. The channel is long: the curvature of the potential along z is neglected in Poisson's equation (gradual-channel approximation).

P3. The film has no dopants. Holes are neglected, and electrons obey Boltzmann statistics without quantum confinement. Their density is n = ni exp[q(ψ − V)/kT]. Here q > 0 is the elementary charge, ni the intrinsic density, ψ the electrostatic potential and V the electron quasi-Fermi potential. V depends on z alone, with V(0) = 0 and V(L) = Vd.

P4. The oxides and their interfaces carry no charge. Each gate is an equipotential. Δφ is the gate work function minus that of intrinsic silicon, divided by q, so the voltage across each oxide is Vg − Δφ − ψ(t/2).

P5. The mobility μ is constant, and the current flows along z without generation, recombination or gate leakage.

P6. ε and εox are the permittivities of silicon and oxide, and Cox = εox/tox is the capacitance per area of one oxide.

Four abbreviations are used:

U = 2kT/q
λ = √[2εkT/(q²ni)]
r = ε tox/(εox t) = ε/(Cox t)
V0 = Δφ + U ln(2λ/t)

SOLUTION

(a) POTENTIAL AND GATE EQUATION

Step 1. First integral.

With the electron charge density −qn, Poisson's equation reads

d²ψ/dx² = (q ni/ε) exp[q(ψ − V)/kT].

The two gates are equivalent, so ψ is even in x and dψ/dx = 0 at x = 0. Write ψ(0) = ψ0. Multiplying the equation by 2 dψ/dx and integrating from the centre gives

(dψ/dx)² = (2kT ni/ε) { exp[q(ψ − V)/kT] − exp[q(ψ0 − V)/kT] }.

Step 2. Second integral.

For x ≥ 0 the potential rises from ψ0, because its second derivative is positive. An angle θ between 0 and π/2 can therefore be defined by

cos θ = exp[−(ψ − ψ0)/U], that is, ψ = ψ0 − U ln cos θ.

Then dψ/dx = U tan θ dθ/dx. Since q/kT = 2/U, the braces in Step 1 become exp[2(ψ0 − V)/U] (1/cos²θ − 1) = exp[2(ψ0 − V)/U] tan²θ. Taking the positive root and dividing by U tan θ for x > 0 gives

dθ/dx = (1/U) √(2kT ni/ε) exp[(ψ0 − V)/U] = (1/λ) exp[(ψ0 − V)/U].

The last form follows from (1/U)√(2kT ni/ε) = √[q²ni/(2εkT)] = 1/λ. The right side does not depend on x, so θ is linear in x. Call its value at the interface β. Then

θ = 2βx/t, with 0 < β < π/2,
exp[(ψ0 − V)/U] = 2βλ/t.

Inserting ψ0 gives the potential, which is even in x and so holds on both sides:

ψ(x) = V + U ln{ 2βλ / [t cos(2βx/t)] }.

Step 3. Oxide boundary condition.

At the interface,

ψ(t/2) = V + U ln(2λ/t) + U ln(β/cos β),
dψ/dx at t/2 = U (2β/t) tan β.

The oxide is free of charge, so its field is uniform. Continuity of the normal displacement requires

εox [Vg − Δφ − ψ(t/2)]/tox = ε U (2β/t) tan β.

Multiplying by tox/εox and using r,

Vg − Δφ − ψ(t/2) = 2rU β tan β.

Substituting ψ(t/2), collecting the constants in V0 and dividing by U gives the gate equation

F = ln(β/cos β) + 2r β tan β, where F = (Vg − V0 − V)/U.   (1)

The derivative of the right side with respect to β is 1/β + tan β + 2r(tan β + β/cos²β), which is positive. The right side rises from −∞ to +∞ on 0 < β < π/2. Each V thus has one β, and β falls from a source value βs to a drain value βd as V rises.

(b) STRONG-INVERSION CURRENT

Step 4. Mobile charge.

Let Q be the magnitude of the electron charge per area of the film, summed over its thickness. Gauss's law with the two equal interface fields gives

Q = 2ε dψ/dx at t/2 = (4εU/t) β tan β = 2Cox · 2rU β tan β.   (2)

The last form uses ε/t = r Cox. The factor 2 in front of Cox counts the two gates.

Step 5. Limit β → π/2.

Equation (1) is first rewritten without approximation. From (1),

2r β tan β = F − ln(β/cos β).

Add and subtract ln(F/2r), with F > 0, and use β/cos β = β tan β/sin β. The result is

2r β tan β = F − ln(F/2r) + ρ,
ρ = ln[F/(2r β tan β)] + ln sin β.   (3)

The remainder ρ vanishes in the limit. By (1),

F/(2r β tan β) = 1 + ln(β/cos β)/(2r β tan β).

As β → π/2 at fixed r, y = β tan β grows without bound. The numerator of the fraction is ln y − ln sin β, and (ln y)/y → 0. The first logarithm in ρ therefore tends to zero, and so does ln sin β. Hence ρ → 0.

Multiplying (3) by 2CoxU and using (2),

Q = 2Cox { Vg − V0 − V − U ln[(Vg − V0 − V)/(2rU)] + Uρ }.   (4)

Because 2rU = 4rkT/q, the argument of the logarithm is q(Vg − V0 − V)/(4rkT). The limit must be reached at the drain. Since β ≥ βd along the whole channel, it is then reached everywhere.

Step 6. Integration along the channel.

The drift-diffusion current, counted positive into the drain, is Id = μWQ dV/dz. By P5 it is the same at every z, and integration from source to drain gives

Id = μ (W/L) ∫ Q dV, from V = 0 to V = Vd.   (5)

Let A = Vg − V0 and v = Vd/A, with 0 < v < 1. In (4) split the logarithm:

ln[(A − V)/(2rU)] = ln[A/(2rU)] + ln(1 − V/A).

The first part is constant along the channel. Define

Vt = V0 + U ln[A/(2rU)] = V0 + (2kT/q) ln[q(Vg − V0)/(4rkT)].   (6)

Equation (5) then becomes

Id = 2μCox (W/L) [ (Vg − Vt − Vd/2) Vd + D1 + D2 ],   (7)

D1 = −U ∫ ln(1 − V/A) dV = UA [v + (1 − v) ln(1 − v)],
D2 = U ∫ ρ dV,

with both integrals taken from 0 to Vd.

Step 7. The two corrections.

Expanding the logarithm gives v + (1 − v) ln(1 − v) = Σ vⁿ/[n(n − 1)], summed from n = 2. All terms are positive, vⁿ ≤ v², and the sum of 1/[n(n − 1)] is 1. Therefore

0 < D1 < UAv² = U v Vd < U Vd.

The magnitude of D2 is at most U Vd times the largest |ρ| in the channel, which tends to zero by Step 5.

The leading term must be compared with U Vd. Let Fs and Fd be the values of F at source and drain. Since Vd/U = Fs − Fd,

(Vg − Vt − Vd/2)/U = (Fs + Fd)/2 − ln(Fs/2r).

This grows without bound when Fd, and with it Fs > Fd, does so at fixed r. Both corrections thus vanish relative to the leading term, and

Id = 2μCox (W/L) (Vg − Vt − Vd/2) Vd.   (8)

The conditions are P1 to P6 and β near π/2 from source to drain, with r fixed in the limit.

Step 8. Meaning of the extrapolated threshold.

As Vd → 0, equation (8) becomes Id = K(Vg − Vt)Vd with K = 2μCoxW/L. Through the point (Vg, Id) draw a straight line of slope KVd. It meets the voltage axis at Vt. This construction defines the extrapolated threshold here.

Vt itself varies with the gate voltage at which the line is drawn. Differentiating (6) at fixed V0,

dVt/dVg = U/(Vg − V0).

The tangent to the curve K(Vg − Vt)Vd therefore has the slope KVd[1 − U/(Vg − V0)]. For Vg − V0 > U its intercept is

Vx = Vg − (Vg − Vt)/[1 − U/(Vg − V0)]
   = Vt − U (Vg − Vt)/(Vg − V0 − U).   (9)

For Vg > Vt the tangent intercept lies below Vt. As Vg → ∞ the fraction tends to 1, because Vt grows as a logarithm of Vg, and the separation tends to U = 2kT/q. A quoted threshold must state which of the two lines was used.

(c) DEPENDENCE ON FILM THICKNESS

Step 9. Cancellation of the explicit thickness.

Combine the two logarithms in (6):

Vt = Δφ + U ln{ (2λ/t) · (Vg − V0)/(2rU) }.

With r = ε/(Cox t), the product inside the braces is

(2λ/t) · Cox t (Vg − V0)/(2εU) = λCox (Vg − V0)/(εU).

The factor t has cancelled. Furthermore, λ/(εU) = √[2εkT/(q²ni)] · q/(2εkT) = 1/√(2εkT ni). Hence

Vt = Δφ + (2kT/q) ln[ Cox (Vg − V0)/√(2εkT ni) ].   (10)

Thickness now enters through V0 inside the logarithm alone. At fixed Vg and tox,

dV0/d(ln t) = −U,
dVt/d(ln t) = U²/(Vg − V0).   (11)

The sensitivity of Vt is that of V0 multiplied by −U/(Vg − V0), a factor whose magnitude is 1/Fs. It is small in strong inversion, where Fs is large. For two thicknesses t1 and t2, equation (10) gives

Vt(t2) − Vt(t1) = U ln{ [Vg − V0(t2)]/[Vg − V0(t1)] }.   (12)

Step 10. Lower limit on the thickness.

The comparison requires β near π/2 in each film, hence β tan β ≫ 1. At the source, (3) with ρ dropped gives

β tan β = (Vg − Vt)/(2rU) = t/ℓ, where ℓ = 2εU/[Cox(Vg − Vt)].

The near-independence of thickness is thus established for t ≫ ℓ. It does not extend to t → 0 at fixed gate voltage, since r then grows without bound and β leaves the neighbourhood of π/2.

Step 11. Reading Vt as a surface potential.

Step 3 and equation (3) at V = 0 give Vg − Δφ − ψ(t/2) = Vg − Vt + Uρ, so that

ψ(t/2) at the source = Vt − Δφ − Uρ.

In the limit, Vt − Δφ is the surface potential at the source. Its logarithmic growth with Vg is the source of the gate-voltage dependence in (6).

(d) NUMERICAL ILLUSTRATION

Step 12. Data.

For silicon at 300 K the band gap is Eg = 1.12 eV (compiled value listed by Dahvyd Wing, 2021) and the static dielectric constant is 11.7 (compiled value listed by the Ioffe Institute). The remaining parameters are assumed: ni = 10¹⁰ cm⁻³, a relative oxide permittivity of 3.9 and μ = 300 cm²/(V s). It is also assumed that the gate Fermi level lies at the conduction-band edge and the intrinsic level at midgap. Then Δφ = −Eg/(2q) = −0.560 V. The results below belong to this model device.

Step 13. Threshold.

The auxiliary quantities are

U = 0.05170 V
λ = 5.78 × 10⁴ nm
Cox = 0.0173 F/m²
r = 0.600

The reference voltage is V0 = −0.0763 V, so Vg − V0 = 1.076 V. Equation (6) gives

Vt = 0.0713 V.

The tangent intercept from (9) is Vx = 0.0244 V.

Step 14. Current.

With Vg − Vt − Vd/2 = 0.879 V, equation (8) gives

Id = 9.10 × 10⁻⁴ A.

Step 15. Check against the full integral.

Equation (5) can also be integrated without the strong-inversion limit. From (1), dV = −U dF, with dF/dβ = 1/β + tan β + 2r d(β tan β)/dβ. Using (2),

Id = μ (W/L) (4εU²/t) ∫ β tan β (dF/dβ) dβ, from βd to βs.

The part without r has the integrand tan β + β tan²β = tan β + β/cos²β − β, whose antiderivative is β tan β − β²/2. The part with r integrates to r(β tan β)². Hence

Id = μ (W/L) (4εU²/t) [G(βs) − G(βd)],
G(β) = β tan β − β²/2 + r β² tan²β.   (13)

Solving (1) numerically gives βs = 1.473 and βd = 1.463, to be compared with π/2 = 1.571. Equation (13) then yields Id = 9.20 × 10⁻⁴ A, which is 1.1 percent above the value from (8). The excess is the sum of D1 and D2 in (7).

Step 16. Doubling the film thickness.

For t = 20 nm, with everything else unchanged, V0 becomes −0.112 V and Vt becomes 0.07295 V. For the original film, to the same number of figures, Vt = 0.07126 V. The shift of V0 is −0.0358 V, whereas that of Vt is 0.00169 V, in agreement with (12). The length in Step 10 is ℓ = 0.668 nm for the original film, so t/ℓ = 15.0.

FINAL ANSWER

For β near π/2 along the whole channel,

Id = 2μCox (W/L) (Vg − Vt − Vd/2) Vd,
Vt = V0 + (2kT/q) ln[q(Vg − V0)/(4rkT)],
V0 = Δφ + (2kT/q) ln{(2/t) √[2εkT/(q²ni)]}.

The explicit t cancels between the two logarithms. The remaining sensitivity is dVt/d(ln t) = (2kT/q)²/(Vg − V0), and for the model device Vt = 0.0713 V at Vg = 1 V.